# RPA correlation energy at N⁴ cost: density fitting and imaginary frequencies: a program that tests the result

```python
# Result under test: the closed-shell direct-RPA correlation energy
#   E = 1/2 sum_n Omega_n - 1/2 Tr(Delta + 2K)            (plasmon form)
#     = 1/(2 pi) int_0^inf dw Tr[ln(1 + Q(w)) - Q(w)]     (trace form)
#   Q(w) = 4 L^T Delta (Delta^2 + w^2)^-1 L,   K = L L^T.
# Delta: orbital-energy gaps of occupied-virtual pairs (diagonal matrix)
# K: Coulomb integrals (ia|jb); L: density-fitted factor, pairs x auxiliary
# Omega_n^2: eigenvalues of Delta^2 + 4 Delta^(1/2) K Delta^(1/2)
# Atomic units throughout; w is an imaginary frequency.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import solve_triangular
from pyscf import gto, scf, dft, df, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def plasmon(gaps, K):
    root = np.sqrt(gaps)
    M = np.diag(gaps**2) + 4 * root[:, None] * K * root[None, :]
    omegas = np.sqrt(np.linalg.eigvalsh(M))
    return 0.5 * omegas.sum() - 0.5 * (gaps.sum() + 2 * np.trace(K)), omegas


def q_matrix(gaps, L, w):
    return 4 * L.T @ (L * (gaps / (gaps**2 + w**2))[:, None])


def trace_energy(gaps, L, n_points, w0):
    x, weights = np.polynomial.legendre.leggauss(n_points)
    energy = 0.0
    for xk, wk in zip(x, weights):
        Q = q_matrix(gaps, L, w0 * (1 + xk) / (1 - xk))
        chol = np.linalg.cholesky(np.eye(len(Q)) + Q)
        value = 2 * np.log(np.diag(chol)).sum() - np.trace(Q)
        energy += wk * 2 * w0 / (1 - xk)**2 * value / (2 * np.pi)
    return energy


def fitted_pairs(mol, mf):
    """Gaps, fitted factor L, occupied and virtual orbitals."""
    n_occ = mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, :n_occ], mf.mo_coeff[:, n_occ:]
    e = mf.mo_energy
    gaps = (e[None, n_occ:] - e[:n_occ, None]).ravel()
    aux = df.addons.make_auxmol(mol, "cc-pvdz-ri")
    three = df.incore.aux_e2(mol, aux, intor="int3c2e", aosym="s1")
    pairs = np.einsum("mi,mnP,na->iaP", occ, three, vir, optimize=True)
    pairs = pairs.reshape(len(gaps), -1)
    C = np.linalg.cholesky(aux.intor("int2c2e"))
    L = solve_triangular(C, pairs.T, lower=True).T
    return gaps, L, occ, vir


# ---- two-mode boson model, diagonalized in the number basis ----
model_gaps = np.array([1.0, 1.5])
model_L = np.array([[0.3], [0.4]])
model_K = model_L @ model_L.T
levels = 25
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
b = [np.kron(lower, np.eye(levels)), np.kron(np.eye(levels), lower)]
H = np.zeros((levels**2, levels**2))
for i in range(2):
    H += model_gaps[i] * b[i].T @ b[i]
    for j in range(2):
        H += 2 * model_K[i, j] * b[i].T @ b[j]
        H += model_K[i, j] * (b[i].T @ b[j].T + b[i] @ b[j])
E_boson = np.linalg.eigvalsh(H)[0]
E_model_plasmon, model_omegas = plasmon(model_gaps, model_K)


def model_q(w):
    return q_matrix(model_gaps, model_L, w)[0, 0]


E_model_trace = quad(lambda w: np.log1p(model_q(w)) - model_q(w),
                     0, np.inf, epsabs=1e-12)[0] / (2 * np.pi)
first_order = quad(model_q, 0, np.inf, epsabs=1e-12)[0] / (2 * np.pi)
log_part = quad(lambda w: np.log1p(model_q(w)), 0, np.inf,
                epsabs=1e-12)[0] / (2 * np.pi)
assert abs(E_boson - E_model_plasmon) < 1e-8
assert abs(E_boson - E_model_trace) < 1e-8
assert abs(first_order - np.trace(model_K)) < 1e-8
assert abs(log_part - 0.5 * (model_omegas - model_gaps).sum()) < 1e-8
print("Model: gaps 1, 2 (hartree):", *model_gaps)
print("Model: L_1, L_2 (hartree^1/2):", *model_L[:, 0])
print("Model: Omega_1, Omega_2 (hartree): %.6f %.6f" % tuple(model_omegas))
print("Model: Q at zero frequency: %.6f" % model_q(0.0))
print("Model: log part of integral (hartree): %.8f" % log_part)
print("Model: first-order part = Tr K (hartree): %.8f" % first_order)
print("Model: boson ground energy (hartree): %.8f" % E_boson)
print("Model: trace formula (hartree): %.8f" % E_model_trace)

# ---- water, PBE orbitals ----
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
y, z = bond * np.sin(half), bond * np.cos(half)
water = gto.M(atom=[["O", (0, 0, 0)], ["H", (0, y, z)], ["H", (0, -y, z)]],
              basis="cc-pvdz", verbose=0)
mf = dft.RKS(water)
mf.xc = "pbe"
mf.chkfile = None
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
gaps, L, occ, vir = fitted_pairs(water, mf)
assert gaps.min() > 0
K = L @ L.T
E_plasmon, omegas = plasmon(gaps, K)

# Full RPA problem over spin-conserving spin-orbital pairs
K_spin = np.kron(np.ones((2, 2)), K)
A_spin = np.diag(np.tile(gaps, 2)) + K_spin
full = np.block([[A_spin, K_spin], [-K_spin, -A_spin]])
roots = np.linalg.eigvals(full)
assert np.abs(roots.imag).max() < 1e-6
E_spin = 0.5 * (roots.real[roots.real > 0].sum() - np.trace(A_spin))
assert abs(E_spin - E_plasmon) < 1e-7

# Unfitted integrals: the fit residual is positive, the energy is lower
K_exact = ao2mo.general(water, (occ, vir, occ, vir), compact=False)
K_exact = K_exact.reshape(len(gaps), len(gaps))
residual = np.linalg.eigvalsh(K_exact - K)
E_exact_K = plasmon(gaps, K_exact)[0]
assert residual[0] > -1e-9
assert E_exact_K < E_plasmon < 0

# High-frequency decay of the integrand
w_far = 3000.0
q = np.linalg.eigvalsh(q_matrix(gaps, L, w_far))
tail = w_far**4 * (np.log1p(q) - q).sum()
G = 4 * L.T @ (L * gaps[:, None])
tail_formula = -0.5 * np.sum(G * G)
assert abs(tail / tail_formula - 1) < 1e-3

# Quadrature error against the analytic bound
w0 = np.sqrt(gaps.min() * omegas.max())
R = omegas.max() / gaps.min()
s = 2 * np.sqrt(R) / (1 + R)
rho = np.sqrt(1 + s) + np.sqrt(s)
rho_in = 1 + 0.9 * (rho - 1)  # ellipse kept clear of the singularities
circle = rho_in * np.exp(2j * np.pi * np.arange(4000) / 4000)
x_ell = 0.5 * (circle + 1 / circle)
w2 = (w0 * (1 + x_ell) / (1 - x_ell))[:, None]**2
sorted_gaps = np.sort(gaps)
log_det = np.log((w2 + omegas**2) / (w2 + sorted_gaps**2)).sum(axis=1)
trace_q = (4 * np.diag(K) * gaps / (w2 + gaps**2)).sum(axis=1)
on_ellipse = (log_det - trace_q) * 2 * w0 / (1 - x_ell)**2 / (2 * np.pi)
M_max = np.abs(on_ellipse).max()

print("Water: O-H (angstrom), angle (degree):", bond, angle)
print("Water: PBE total energy (hartree): %.6f" % mf.e_tot)
print("Water: occupied, virtual orbitals:", occ.shape[1], vir.shape[1])
print("Water: N_ov, N_aux:", *L.shape)
print("Water: smallest gap (hartree): %.5f" % gaps.min())
print("Water: largest Omega (hartree): %.5f" % omegas.max())
print("Water: w0 (hartree): %.5f" % w0)
print("Water: range ratio R: %.3f" % R)
print("Water: rho, rho': %.4f %.4f" % (rho, rho_in))
print("Water: max on ellipse (hartree): %.4f" % M_max)
print("Water: spin-orbital RPA (hartree): %.8f" % E_spin)
print("Water: plasmon formula, fitted (hartree): %.8f" % E_plasmon)
for n in (8, 12, 16, 24, 40):
    E_n = trace_energy(gaps, L, n, w0)
    error = abs(E_n - E_plasmon)
    bound = 8 * M_max * rho_in**(-2 * n) / (1 - 1 / rho_in)
    assert error <= bound + 1e-9  # 1e-9 allows for rounding
    print("Water: n=%d E=%.8f error=%.1e bound=%.1e hartree"
          % (n, E_n, error, bound))
assert error < 1e-8
print("Water: trace formula, n=40 (eV): %.5f" % (E_n * HARTREE_EV))
print("Water: plasmon, unfitted (hartree): %.8f" % E_exact_K)
print("Water: fitting error (hartree): %.2e" % (E_plasmon - E_exact_K))
print("Water: residual eigenvalues min, max (hartree): %.1e %.1e"
      % (residual[0], residual[-1]))
print("Water: w^4 x integrand at w=%.0f: %.3f (hartree^4)" % (w_far, tail))
print("Water: predicted tail coefficient: %.3f (hartree^4)" % tail_formula)

# ---- rows of hydrogen molecules: one fixed grid for all sizes ----
n_row, w0_row, h_bond, spacing = 10, 2.0, 0.74, 3.0


def operations(n_ov, n_aux):
    """Leading multiplication counts: diagonalization, frequency route."""
    diagonal = 2 * n_ov**3 / 3 + n_ov**2 * n_aux / 2
    frequency = n_row * (n_ov * n_aux**2 / 2 + n_aux**3 / 6)
    return diagonal, frequency


print("Row: H-H, spacing (angstrom):", h_bond, spacing)
print("Row: frequency points, w0 (hartree):", n_row, w0_row)
for m in (2, 4, 8):
    atoms = []
    for k in range(m):
        atoms += [["H", (k * spacing, 0, 0)], ["H", (k * spacing, 0, h_bond)]]
    row = gto.M(atom=atoms, basis="cc-pvdz", verbose=0)
    hf = scf.RHF(row)
    hf.chkfile = None
    hf.conv_tol = 1e-10
    hf.kernel()
    assert hf.converged
    row_gaps, row_L, row_occ, row_vir = fitted_pairs(row, hf)
    E_ref = plasmon(row_gaps, row_L @ row_L.T)[0]
    E_row = trace_energy(row_gaps, row_L, n_row, w0_row)
    row_error = abs(E_row - E_ref) / m
    assert row_error < 1e-5
    ops = operations(*row_L.shape)
    print("Row m=%d: N_ov=%d N_aux=%d" % (m, *row_L.shape))
    print("  E per molecule=%.7f, grid error=%.1e hartree"
          % (E_row / m, row_error))
    print("  million multiplications: diag %.2f, freq %.2f"
          % (ops[0] / 1e6, ops[1] / 1e6))

pairs_unit = row_L.shape[0] // m**2
aux_unit = row_L.shape[1] // m
size = 1
while True:
    diagonal, frequency = operations(pairs_unit * size**2, aux_unit * size)
    if frequency < diagonal:
        break
    size += 1
print("Row: smallest m with fewer operations by frequency:", size)
for big in (16, 64):
    diagonal, frequency = operations(pairs_unit * big**2, aux_unit * big)
    print("Row: operation ratio diag/freq at m=%d: %.1f"
          % (big, diagonal / frequency))
print("PASS")
```

Running it gives:

```
Model: gaps 1, 2 (hartree): 1.0 1.5
Model: L_1, L_2 (hartree^1/2): 0.3 0.4
Model: Omega_1, Omega_2 (hartree): 1.090411 1.838751
Model: Q at zero frequency: 0.786667
Model: log part of integral (hartree): 0.21458079
Model: first-order part = Tr K (hartree): 0.25000000
Model: boson ground energy (hartree): -0.03541921
Model: trace formula (hartree): -0.03541921
Water: O-H (angstrom), angle (degree): 0.96 104.5
Water: PBE total energy (hartree): -76.333575
Water: occupied, virtual orbitals: 5 19
Water: N_ov, N_aux: 95 84
Water: smallest gap (hartree): 0.25826
Water: largest Omega (hartree): 22.40157
Water: w0 (hartree): 2.40531
Water: range ratio R: 86.739
Water: rho, rho': 1.5618 1.5056
Water: max on ellipse (hartree): 0.4939
Water: spin-orbital RPA (hartree): -0.30848566
Water: plasmon formula, fitted (hartree): -0.30848566
Water: n=8 E=-0.30848680 error=1.1e-06 bound=1.7e-02 hartree
Water: n=12 E=-0.30848557 error=9.9e-08 bound=6.4e-04 hartree
Water: n=16 E=-0.30848566 error=3.1e-11 bound=2.4e-05 hartree
Water: n=24 E=-0.30848566 error=2.2e-12 bound=3.5e-08 hartree
Water: n=40 E=-0.30848566 error=8.8e-13 bound=7.1e-14 hartree
Water: trace formula, n=40 (eV): -8.39432
Water: plasmon, unfitted (hartree): -0.30864806
Water: fitting error (hartree): 1.62e-04
Water: residual eigenvalues min, max (hartree): 1.1e-09 7.9e-04
Water: w^4 x integrand at w=3000: -98.050 (hartree^4)
Water: predicted tail coefficient: -98.056 (hartree^4)
Row: H-H, spacing (angstrom): 0.74 3.0
Row: frequency points, w0 (hartree): 10 2.0
Row m=2: N_ov=36 N_aux=56
  E per molecule=-0.0448829, grid error=1.7e-09 hartree
  million multiplications: diag 0.07, freq 0.86
Row m=4: N_ov=144 N_aux=112
  E per molecule=-0.0449301, grid error=1.9e-09 hartree
  million multiplications: diag 3.15, freq 11.37
Row m=8: N_ov=576 N_aux=224
  E per molecule=-0.0449538, grid error=1.9e-09 hartree
  million multiplications: diag 164.56, freq 163.24
Row: smallest m with fewer operations by frequency: 8
Row: operation ratio diag/freq at m=16: 3.8
Row: operation ratio diag/freq at m=64: 57.5
PASS
```
